**Local-mode Monte Carlo with stored dipole fields**

The program samples E = Σ V(u_i) + ½ Σ u_i·K_ij·u_j, where u_i is the local polar mode of cell i, V its on-site energy and K_ij the short-range plus periodic dipole coupling. With the stored field h_i = −Σ_j K_ij u_j, a move δ costs ΔV − δ·h_i + ½ δ·K_ii·δ, and an accepted move changes every h_j by −K_ji δ. It asserts that the Ewald dipole matrix agrees with extrapolated direct image sums and obeys its trace and sum rules, and that the uniform mode is the softest of the 4×4×4 supercell. Energy changes, for one move and summed over whole runs, are asserted against total energies from a separate reciprocal-space sum. Sampling is asserted against quadrature for one cell, against the inverse matrix for a harmonic supercell, and against the virial identity in every cooling run. At the proposal width used here, leaving out the self-image term lowers the one-cell ⟨u²⟩ at 600 K from 0.143 to 0.112 bohr². The size of this error depends on the proposal width, so the closeness to the 300 K value of 0.111 is not a general rule. On cooling this 4×4×4 supercell from 1000 to 700 K, its soft-mode stiffness falls from 0.020 to 0.013 hartree/bohr² and its permittivity rises from about 151 to 235; convergence with cell size is not tested. The model is classical, clamped and small, so the output gives neither a transition temperature nor any quantum paraelectric behaviour.

## Program and output

```python
"""Monte Carlo for a local-mode Hamiltonian with stored local fields.

Result under test: for E = sum_i V(u_i) + 1/2 sum_ij u_i.K_ij.u_j and the field
h_i = -sum_j K_ij.u_j (own periodic images included), a move u_i -> u_i + d costs
    dE = V(u_i + d) - V(u_i) - d.h_i + 1/2 d.K_ii.d
and an accepted move changes every field by h_j -> h_j - K_ji.d.
u: local mode (bohr); V: on-site energy with stiffness A and quartic constants
alpha, gamma; K: short-range plus periodic dipole coupling (hartree/bohr^2),
the latter for zero macroscopic field. Lattice vectors are in units of the
lattice constant. Nuclei are classical and the cell is clamped and cubic.
"""
from itertools import product
import numpy as np
from scipy.constants import physical_constants
from scipy.special import erfc

rng = np.random.default_rng(2024)
KELVIN = physical_constants["kelvin-hartree relationship"][0]
LATTICE, CHARGE, EPS_INF = 7.5, 10.0, 5.0
J_LONG, J_TRANS = 0.01, -0.015
MODEL = (0.22, 0.1, -0.1)              # A, alpha, gamma
DIPOLE = CHARGE**2 / (EPS_INF * LATTICE**3)
SIZE = 4
EYE = np.eye(3)


def integer_vectors(low, high):
    return np.array(list(product(range(low, high), repeat=3)))


def ewald_dipole(disp, side):
    """Periodic dipole matrix Q for each displacement, cubic supercell."""
    lam = 3.0 / side
    m = integer_vectors(-7, 8)
    g = 2 * np.pi * m[np.any(m != 0, axis=1)] / side
    g2 = (g**2).sum(1)
    weight = 4 * np.pi / side**3 * np.exp(-g2 / (4 * lam**2)) / g2
    gg = (g[:, :, None] * g[:, None, :]).reshape(-1, 9)
    q = ((np.cos(disp @ g.T) * weight) @ gg).reshape(-1, 3, 3)
    for image in integer_vectors(-2, 3):
        r = disp + side * image
        r2 = (r**2).sum(1)
        keep = r2 > 1e-12
        r, r2 = r[keep], r2[keep]
        d = np.sqrt(r2)
        gauss = 2 * lam / np.sqrt(np.pi) * np.exp(-lam**2 * r2) / r2
        b = erfc(lam * d) / d**3 + gauss
        c = 3 * erfc(lam * d) / d**5 + gauss * (2 * lam**2 + 3 / r2)
        q[keep] += b[:, None, None] * EYE
        q[keep] -= c[:, None, None] * r[:, :, None] * r[:, None, :]
    q[(disp**2).sum(1) < 1e-12] -= 4 * lam**3 / (3 * np.sqrt(np.pi)) * EYE
    return q


def direct_dipole(disp, side, half):
    """Bare image sum over a cube, with the surface term removed."""
    r = disp + side * integer_vectors(-half, half + 1)
    d = np.sqrt((r**2).sum(1))
    total = (d**-3).sum() * EYE - 3 * (r / d[:, None]**5).T @ r
    return total - 4 * np.pi / (3 * side**3) * EYE


def build_coupling(size):
    """Return K[i,a,j,b] and the table Q(R) from which it is assembled."""
    cells = integer_vectors(0, size)
    wrapped = (cells + size // 2) % size - size // 2
    table = ewald_dipole(wrapped.astype(float), size)
    strides = np.array([size**2, size, 1])
    offset = (cells[:, None] - cells[None]) % size @ strides
    k = DIPOLE * table[offset].transpose(0, 2, 1, 3)
    for i, cell in enumerate(cells):
        for axis in range(3):
            for sign in (-1, 1):
                j = (cell + sign * EYE[axis].astype(int)) % size @ strides
                for a in range(3):
                    k[i, a, j, a] += J_LONG if a == axis else J_TRANS
    return k, table


def site_energy(x, y, z, model):
    stiff, alpha, gamma = model
    xx, yy, zz = x * x, y * y, z * z
    s = xx + yy + zz
    return 0.5*stiff*s + alpha*s*s + gamma*(xx*yy + yy*zz + zz*xx)


def energy_from_definition(u, size, model):
    """Total energy without K: rolled neighbours and reciprocal dipole sum."""
    grid = u.reshape(size, size, size, 3)
    energy = site_energy(u[:, 0], u[:, 1], u[:, 2], model).sum()
    for axis in range(3):
        bond = np.full(3, J_TRANS)
        bond[axis] = J_LONG
        energy += (bond * grid * np.roll(grid, 1, axis=axis)).sum()
    lam = 4.5      # so large that all real-space pair terms are negligible
    m = integer_vectors(-28, 29)
    m = m[np.any(m != 0, axis=1)]
    g = 2 * np.pi * m / size
    g2 = (g**2).sum(1)
    wave = np.fft.fftn(grid, axes=(0, 1, 2))
    f = m % size
    proj = (g * wave[f[:, 0], f[:, 1], f[:, 2]]).sum(1)
    dip = 2*np.pi/size**3 * (np.exp(-g2/(4*lam**2)) * abs(proj)**2 / g2).sum()
    dip -= 2 * lam**3 / (3 * np.sqrt(np.pi)) * (u**2).sum()
    return energy + DIPOLE * dip


def monte_carlo(u, k, model, kt, sweeps, stride=1, keep_self=True):
    """Sequential Metropolis sweeps; returns samples and bookkeeping."""
    n = len(u)
    rows = np.ascontiguousarray(k.reshape(n, 3, 3 * n))
    field = -k.reshape(3 * n, 3 * n) @ u.ravel()
    half_self = 0.5 * k[0, 0, 0, 0] if keep_self else 0.0
    step = 2 * np.sqrt(kt / MODEL[0])
    pos = u.ravel().tolist()
    history, accepted, energy_change = [], 0, 0.0
    for sweep in range(sweeps):
        moves = step * (2 * rng.random((n, 3)) - 1)
        move_list = moves.tolist()
        limits = (-kt * np.log(1 - rng.random(n))).tolist()
        for i in range(n):
            s = 3 * i
            dx, dy, dz = move_list[i]
            x, y, z = pos[s:s + 3]
            hx, hy, hz = field[s:s + 3].tolist()
            de = (site_energy(x + dx, y + dy, z + dz, model)
                  - site_energy(x, y, z, model)
                  - dx * hx - dy * hy - dz * hz
                  + half_self * (dx * dx + dy * dy + dz * dz))
            if de <= limits[i]:
                pos[s:s + 3] = (x + dx, y + dy, z + dz)
                field -= moves[i] @ rows[i]
                energy_change += de
                accepted += 1
        if sweep % stride == 0:
            history.append(pos[:])
    final = np.array(pos).reshape(n, 3)
    fresh = -k.reshape(3 * n, 3 * n) @ final.ravel()
    return {"samples": np.array(history).reshape(-1, n, 3), "final": final,
            "rate": accepted / (n * sweeps), "accepted": accepted,
            "energy_change": energy_change,
            "drift": abs(field - fresh).max()}


# ---- dipole matrix -------------------------------------------------------
n_cells = SIZE**3
coupling, q_table = build_coupling(SIZE)
worst = 0.0
for vector in ([1., 0., 0.], [1., 2., 0.], [1., 1., 2.]):
    vector = np.array(vector)
    coarse, fine = (direct_dipole(vector, SIZE, h) for h in (10, 20))
    w_c, w_f = 10.5**2, 20.5**2        # leading error falls as 1/width^2
    limit = (w_f * fine - w_c * coarse) / (w_f - w_c)
    worst = max(worst, abs(limit - ewald_dipole(vector[None], SIZE)[0]).max())
assert worst < 1e-5                    # remainder of the extrapolated sum
assert np.allclose(q_table[0], -4*np.pi/(3*n_cells)*EYE, atol=1e-10)
assert np.allclose(q_table.sum(0), -4*np.pi/3*EYE, atol=1e-9)
assert np.allclose(np.trace(q_table, axis1=1, axis2=2),
                   -4*np.pi/n_cells, atol=1e-10)
print(f"lattice constant {LATTICE} bohr, charge {CHARGE} e, eps_inf {EPS_INF}")
print(f"A {MODEL[0]}, j_L {J_LONG}, j_T {J_TRANS} hartree/bohr^2")
print(f"alpha {MODEL[1]}, gamma {MODEL[2]} hartree/bohr^4; cells {n_cells}")
print(f"dipole scale D = {DIPOLE:.6f} hartree/bohr^2")
q_x = ewald_dipole(np.array([[1., 0., 0.]]), SIZE)[0]
print(f"Q(1,0,0): xx {q_x[0, 0]:.6f}, yy {q_x[1, 1]:.6f} (dimensionless)")
print(f"Q_ii = {q_table[0, 0, 0]:.6f}, sum_j Q_ij = "
      f"{q_table.sum(0)[0, 0]:.6f} (dimensionless)")
print(f"largest Ewald minus direct-sum difference {worst:.1e} (dimensionless)")

# ---- harmonic spectrum ---------------------------------------------------
matrix = coupling.reshape(3 * n_cells, 3 * n_cells)
assert np.allclose(matrix, matrix.T, atol=1e-12)
modes = np.linalg.eigvalsh(matrix) + MODEL[0]
gamma_stiffness = MODEL[0] + 2*J_LONG + 4*J_TRANS - 4*np.pi/3*DIPOLE
assert np.allclose(modes[:3], gamma_stiffness, atol=1e-9)
assert modes[3] > modes[2] + 1e-4
print(f"uniform-mode stiffness {gamma_stiffness:.6f} hartree/bohr^2")
print(f"next stiffness {modes[3]:.6f}, largest {modes[-1]:.6f} hartree/bohr^2")

# ---- one move against total energies -------------------------------------
u_test = 0.15 * rng.standard_normal((n_cells, 3))
site, shift = 17, np.array([0.11, -0.07, 0.05])
local_field = -(matrix @ u_test.ravel())[3*site:3*site + 3]
moved = u_test.copy()
moved[site] += shift
self_part = 0.5 * shift @ coupling[site, :, site, :] @ shift
de_formula = (site_energy(*moved[site], MODEL) - site_energy(*u_test[site], MODEL)
              - shift @ local_field + self_part)
de_total = (energy_from_definition(moved, SIZE, MODEL)
            - energy_from_definition(u_test, SIZE, MODEL))
assert abs(de_formula - de_total) < 1e-8
assert abs(self_part) > 1e-6           # the self-image term is resolved
print(f"one move: dE local {de_formula:.9f}, total {de_total:.9f} hartree")
print(f"self-image part of that dE {self_part:.3e} hartree")

# ---- one cell with its images against quadrature -------------------------
single, _ = build_coupling(1)
kt = 600 * KELVIN
axis_grid = np.linspace(-1.2, 1.2, 81)
gx, gy, gz = np.meshgrid(axis_grid, axis_grid, axis_grid, indexing="ij")
gr2 = gx**2 + gy**2 + gz**2
surface = site_energy(gx, gy, gz, MODEL) + 0.5 * single[0, 0, 0, 0] * gr2


def quadrature(observable, temperature, force=0.0):
    w = np.exp(-(surface - surface.min() - force * gx) / temperature)
    return (observable * w).sum() / w.sum()


exact_u2 = quadrature(gr2, kt)
half_u2 = quadrature(gr2, kt / 2)
force = 1e-4
response = (quadrature(gx, kt, force) - quadrature(gx, kt, -force)) / (2*force)
start = np.zeros((1, 3))
good = monte_carlo(start, single, MODEL, kt, 120000, 4)
bad = monte_carlo(start, single, MODEL, kt, 120000, 4, keep_self=False)
good_u2 = (good["samples"]**2).sum(2).mean()
bad_u2 = (bad["samples"]**2).sum(2).mean()
assert abs(good_u2 / exact_u2 - 1) < 0.03          # sampling noise
assert abs(good_u2 / (3 * kt) / response - 1) < 0.03
assert bad_u2 < 0.93 * exact_u2
print(f"one cell, 600 K: <u^2> quadrature {exact_u2:.5f}, "
      f"MC {good_u2:.5f} bohr^2")
print(f"  MC without self term {bad_u2:.5f}, "
      f"quadrature at 300 K {half_u2:.5f} bohr^2")
print(f"  response: finite field {response:.3f}, "
      f"fluctuation {good_u2/(3*kt):.3f} bohr^2/hartree")

# ---- harmonic supercell against the inverse matrix -----------------------
stiff_model = (0.30, 0.0, 0.0)
harmonic_modes = modes - MODEL[0] + stiff_model[0]
exact_harm = kt * (1 / harmonic_modes).sum() / n_cells
harm = monte_carlo(np.zeros((n_cells, 3)), coupling, stiff_model, kt, 3000)
samples = harm["samples"][300:]
mc_harm = (samples**2).sum(2).mean()
harm_soft = 3*kt / (n_cells * (samples.mean(1)**2).sum(1).mean())
assert abs(mc_harm / exact_harm - 1) < 0.03        # sampling noise
assert abs(harm_soft / harmonic_modes[0] - 1) < 0.3  # few independent samples
print(f"harmonic supercell, A = {stiff_model[0]} hartree/bohr^2, 600 K:")
print(f"  <u^2> exact {exact_harm:.5f}, MC {mc_harm:.5f} bohr^2")
print(f"  uniform stiffness exact {harmonic_modes[0]:.4f}, "
      f"MC {harm_soft:.4f} hartree/bohr^2")

# ---- cooling run ---------------------------------------------------------
burn, measured, blocks = 500, 5000, 10
print(f"cooling: {burn} discarded + {measured} measured sweeps per temperature")
u = np.zeros((n_cells, 3))
ratios, stiffnesses = [], []
for temperature in (1000, 700, 400, 200):
    kt = temperature * KELVIN
    energy_start = energy_from_definition(u, SIZE, MODEL)
    run = monte_carlo(u, coupling, MODEL, kt, burn + measured)
    u = run["final"]
    energy_end = energy_from_definition(u, SIZE, MODEL)
    mismatch = abs(energy_end - energy_start - run["energy_change"])
    assert mismatch < 1e-6 and run["drift"] < 1e-10
    samples = run["samples"][burn:]
    s2 = (samples**2).sum(2)
    v = site_energy(samples[..., 0], samples[..., 1], samples[..., 2], MODEL)
    flat = samples.reshape(measured, -1)
    virial = (4*v - MODEL[0]*s2).sum(1) + ((flat @ matrix) * flat).sum(1)
    virial_ratio = virial.mean() / (3 * n_cells * kt)
    assert abs(virial_ratio - 1) < 0.03            # sampling noise
    m2 = (samples.mean(1)**2).sum(1)
    ratio = (m2**2).mean() / m2.mean()**2
    soft = 3 * kt / (n_cells * m2.mean())
    block_means = m2.reshape(blocks, -1).mean(1)
    error = soft * block_means.std(ddof=1) / np.sqrt(blocks) / m2.mean()
    ratios.append(ratio)
    stiffnesses.append(soft)
    print(f"T = {temperature} K, kT = {kt:.6f} hartree: "
          f"acceptance {run['rate']:.3f}")
    print(f"  rms u {np.sqrt(s2.mean()):.4f}, rms M "
          f"{np.sqrt(m2.mean()):.4f} bohr; <M^4>/<M^2>^2 {ratio:.3f}")
    print(f"  3kT/(N<M^2>) = {soft:.5f} +- {error:.5f} hartree/bohr^2; "
          f"virial/(3NkT) {virial_ratio:.4f}")
    if ratio > 1.4:
        ionic = 4 * np.pi * CHARGE**2 / (LATTICE**3 * soft)
        print(f"  permittivity {EPS_INF + ionic:.0f} "
              f"+- {ionic * error / soft:.0f} (relative)")
assert all(a > b for a, b in zip(stiffnesses, stiffnesses[1:]))
assert ratios[0] - ratios[-1] > 0.2
print(f"last run: {run['accepted']} accepted moves, field drift "
      f"{run['drift']:.1e} hartree/bohr")
print(f"  summed dE minus total energy change {mismatch:.1e} hartree")
print("all good")
```

Running it gives:

```
lattice constant 7.5 bohr, charge 10.0 e, eps_inf 5.0
A 0.22, j_L 0.01, j_T -0.015 hartree/bohr^2
alpha 0.1, gamma -0.1 hartree/bohr^4; cells 64
dipole scale D = 0.047407 hartree/bohr^2
Q(1,0,0): xx -2.103648, yy 0.953649 (dimensionless)
Q_ii = -0.065450, sum_j Q_ij = -4.188790 (dimensionless)
largest Ewald minus direct-sum difference 6.2e-09 (dimensionless)
uniform-mode stiffness -0.018580 hartree/bohr^2
next stiffness -0.004157, largest 0.599257 hartree/bohr^2
one move: dE local 0.003550800, total 0.003550800 hartree
self-image part of that dE -3.025e-05 hartree
one cell, 600 K: <u^2> quadrature 0.14264, MC 0.14280 bohr^2
  MC without self term 0.11205, quadrature at 300 K 0.11052 bohr^2
  response: finite field 25.023, fluctuation 25.052 bohr^2/hartree
harmonic supercell, A = 0.3 hartree/bohr^2, 600 K:
  <u^2> exact 0.02956, MC 0.02993 bohr^2
  uniform stiffness exact 0.0614, MC 0.0639 hartree/bohr^2
cooling: 500 discarded + 5000 measured sweeps per temperature
T = 1000 K, kT = 0.003167 hartree: acceptance 0.322
  rms u 0.2840, rms M 0.0853 bohr; <M^4>/<M^2>^2 1.717
  3kT/(N<M^2>) = 0.02041 +- 0.00153 hartree/bohr^2; virial/(3NkT) 0.9929
  permittivity 151 +- 11 (relative)
T = 700 K, kT = 0.002217 hartree: acceptance 0.327
  rms u 0.2569, rms M 0.0895 bohr; <M^4>/<M^2>^2 1.504
  3kT/(N<M^2>) = 0.01297 +- 0.00118 hartree/bohr^2; virial/(3NkT) 1.0003
  permittivity 235 +- 21 (relative)
T = 400 K, kT = 0.001267 hartree: acceptance 0.334
  rms u 0.2301, rms M 0.1218 bohr; <M^4>/<M^2>^2 1.297
  3kT/(N<M^2>) = 0.00400 +- 0.00033 hartree/bohr^2; virial/(3NkT) 1.0028
T = 200 K, kT = 0.000633 hartree: acceptance 0.333
  rms u 0.2232, rms M 0.1729 bohr; <M^4>/<M^2>^2 1.101
  3kT/(N<M^2>) = 0.00099 +- 0.00006 hartree/bohr^2; virial/(3NkT) 0.9826
last run: 117160 accepted moves, field drift 1.3e-15 hartree/bohr
  summed dE minus total energy change 1.5e-08 hartree
all good
```
